# Reading trap depth from isothermal charge loss in a charge-trap stack

**Conventions.** Trap depth $E>0$ is measured downward from the conduction band edge of the trapping film. $N(E)$ is the trap density per volume and energy, $k$ is the Boltzmann constant, $q>0$ is the elementary charge, and $\gamma$ is Euler's constant. At time $t=0$ the film is at temperature $T$, and traps with $E\ge E_a$ are filled with the same probability $f_0$, while shallower traps are empty.

**Premises.** A trapped electron is emitted at the rate $e(E)=\nu\,e^{-E/kT}$. The attempt frequency $\nu$ depends on neither $E$ nor $T$, and the rate does not depend on the field. An emitted electron leaves the stack at once and is not retrapped.

## Problem 1: The emission front

Find the occupancy $f(E,t)$ of the filled traps, and locate the boundary between emptied and occupied ones.

**Solution.** Without retrapping, $\partial f/\partial t=-e(E)f$, so

$$f(E,t)=f_0\exp\left(-\nu t\,e^{-E/kT}\right).$$

Define the demarcation depth by $e(E_d)\,t=1$:

$$E_d(t)=kT\ln(\nu t).$$

Then

$$f=f_0\,e^{-u},\qquad u=e(E)\,t=e^{-(E-E_d)/kT}.$$

The profile keeps its shape in $E$ and moves deeper by $kT$ each time $t$ grows by a factor $e$. At $E=E_d$ the occupancy is $f_0/e$. It equals $f_0/2$ where $u=\ln 2$, which lies 0.367 $kT$ deeper than $E_d$. Between $f_0/10$ and $9f_0/10$ the front is 3.08 $kT$ wide.

Traps several $kT$ shallower than $E_d$ are therefore empty, and traps several $kT$ deeper still hold their initial charge.

## Problem 2: Emission rate for a flat distribution

Let $N$ be constant between $E_a$ and $E_b$, with no filled traps elsewhere. Find the number $R(t)$ of electrons emitted per volume and time. Then let $N$ vary linearly with $E$.

**Solution.** Sum the emission over all depths:

$$R(t)=f_0\int_{E_a}^{E_b}N(E)\,e(E)\,e^{-e(E)t}\,dE.$$

Substitute $u=e(E)t$, for which $dE=-kT\,du/u$. With $u_a=u(E_a)$ and $u_b=u(E_b)$,

$$R(t)=\frac{kT f_0N}{t}\int_{u_b}^{u_a}e^{-u}du=\frac{kT f_0N}{t}\left(e^{-u_b}-e^{-u_a}\right).$$

When the front is well inside the band, $u_a\gg1$ and $u_b\ll1$. The bracket then tends to 1, and

$$R(t)=\frac{kT\,f_0N}{t}.$$

For a linear $N(E)$ in the same limit, write $E=E_d-kT\ln u$. Since $\int_0^\infty(-\ln u)\,e^{-u}du=\gamma$,

$$R(t)=\frac{kT\,f_0}{t}\,N(E_d+\gamma kT).$$

If $N$ changes little over a few $kT$, this reduces to the Simmons–Tam form $R=kT f_0N(E_d)/t$. The product $tR$ then maps the filled trap density at the depth $E_d$.

## Problem 3: Emission rate for an exponential distribution

Let $N(E)=N_0e^{-E/kT_0}$ for all $E\ge E_a$, where $T_0$ is a constant that describes the slope. Find $R(t)$ and the density $n(t)$ of electrons still trapped.

**Solution.** Put $a=T/T_0$. From $E=E_d-kT\ln u$ it follows that

$$N(E)=N(E_d)\,u^{a}.$$

The upper depth limit is now infinite, so $u_b=0$. For $u_a\gg1$,

$$R(t)=\frac{kT f_0N(E_d)}{t}\int_0^{\infty}u^{a}e^{-u}du=\frac{kT f_0N(E_d)}{t}\,\Gamma\!\left(1+\frac{T}{T_0}\right).$$

The remaining density follows from the same substitution:

$$n(t)=f_0\int_{E_a}^{\infty}N e^{-u}dE=kT f_0N(E_d)\int_0^\infty u^{a-1}e^{-u}du .$$

The last integral is $\Gamma(a)=\Gamma(1+a)/a$, so

$$n(t)=kT_0\,f_0N(E_d)\,\Gamma\!\left(1+\frac{T}{T_0}\right).$$

Because $N(E_d)=N_0(\nu t)^{-T/T_0}$, the remaining charge follows a power law in time. Differentiation gives $-dn/dt=(T/T_0)\,n/t$, which equals $R$.

## Problem 4: Collapse of data taken at different temperatures

Films with the same traps and the same initial filling discharge at different temperatures. Which plot brings their decays together?

**Solution.** For slowly varying $N$, Problem 2 gives

$$\frac{tR}{kT}=f_0N(E_d),\qquad E_d=kT\ln(\nu t).$$

The right side depends on time and temperature through $E_d$ alone. Curves of $tR/T$ against $T\ln(\nu t)$ therefore coincide. In the sharp-front limit the remaining density $n=f_0\int_{E_d}^{\infty}N\,dE$ also coincides on this axis.

For the exponential distribution, both $tR/T$ and $n$ carry the additional factor $\Gamma(1+T/T_0)$. Dividing by it restores the collapse. For $0<T<T_0$ this factor lies between 0.886 and 1, which bounds the mismatch if it is left out.

Two discharges reach the same $E_d$ when

$$T_A\ln(\nu t_A)=T_B\ln(\nu t_B),\qquad t_B=\frac{1}{\nu}(\nu t_A)^{T_A/T_B}.$$

This relation converts a storage time at one temperature into a bake time at another.

## Problem 5: From trapped charge to threshold voltage

The trapping film has thickness $t_N$ and relative permittivity $\varepsilon_N$. A charge-free blocking oxide of thickness $t_B$ and relative permittivity $\varepsilon_B$ separates it from the gate. The trapped density $n$ is uniform through the film. Threshold is defined by a fixed band bending and a fixed field at the silicon surface. Find the threshold shift $V$ caused by $n$, and relate its decay to $N(E_d)$.

**Solution.** Consider a layer of thickness $dy$ at a distance $y$ from the blocking oxide. Its charge per area is $-qn\,dy$. Since the field on the silicon side is fixed, Gauss's law raises the displacement on the gate side by $qn\,dy$. The gate voltage must rise by

$$dV=\frac{qn\,dy}{\varepsilon_0}\left(\frac{t_B}{\varepsilon_B}+\frac{y}{\varepsilon_N}\right).$$

Integration from $0$ to $t_N$ gives

$$V=Kn,\qquad K=\frac{q\,t_N}{\varepsilon_0}\left(\frac{t_B}{\varepsilon_B}+\frac{t_N}{2\varepsilon_N}\right).$$

Define the decay slope $S=-dV/d\ln t=K\,tR$. For the exponential distribution,

$$f_0N(E_d)=\frac{S}{K\,kT\,\Gamma(1+T/T_0)},\qquad V=S\,\frac{T_0}{T}.$$

Two slopes measured at one temperature determine $T_0$, because the gamma factor cancels in their ratio:

$$\frac{S_1}{S_2}=\left(\frac{t_2}{t_1}\right)^{T/T_0},\qquad \frac{T}{T_0}=\frac{\ln(S_1/S_2)}{\ln(t_2/t_1)}.$$

The value of $\nu$ is not needed for this step.

## Problem 6: Trap spectrum of a TANOS cell

A model TANOS stack has a tantalum nitride gate, an alumina blocking oxide, a Si-rich nitride trapping film and a silicon dioxide tunnel oxide on silicon. The following parameters are assumed:

| Parameter | Assumed value |
|---|---|
| nitride thickness $t_N$ | 6 nm |
| nitride relative permittivity $\varepsilon_N$ | 7.5 |
| alumina thickness $t_B$ | 12 nm |
| alumina relative permittivity $\varepsilon_B$ | 9 |
| attempt frequency $\nu$ | 10¹² s⁻¹ |
| shallowest filled depth $E_a$ | 1.0 eV |

The trap distribution is assumed to be exponential for all $E\ge E_a$. A bake at 423 K has the prescribed slopes $S_1=$ 120 mV at $t_1=$ 100 s and $S_2=$ 70 mV at $t_2=$ 10⁶ s, each per unit of $\ln t$. Find the trap spectrum.

**Solution.** The slope ratio gives $T/T_0=$ 0.0585, so $kT_0=$ 0.623 eV. The gamma factor at the bake temperature is 0.969. The electrostatic factor is $K=$ 1.88 × 10⁻¹⁹ V cm³.

| Bake time (s) | $E_d$ (eV) | $f_0N(E_d)$ (cm⁻³ eV⁻¹) |
|---|---|---|
| 100 | 1.18 | 1.80 × 10¹⁹ |
| 10⁶ | 1.51 | 1.05 × 10¹⁹ |

At $t_1$ the shallow limit is $u_a=$ 122. The front has thus moved past $E_a$, as the formulas require.

The slopes yield the product $f_0N$, not $N$ separately. A tenfold larger $\nu$ would move both depths by $kT\ln 10=$ 0.0839 eV and leave $T_0$ unchanged.

## Problem 7: Ten-year retention of the same cell

The programmed cell is stored at 358 K for ten years of 365.25 days each (3.16 × 10⁸ s). Find the remaining threshold shift and the equivalent time at the bake temperature.

**Solution.** At storage temperature $T_r$ and storage time $t_r$, the demarcation depth is

$$E_{d,r}=kT_r\ln(\nu t_r),$$

which equals 1.46 eV. It lies between the two depths probed by the bake.

The initial trapped density is $f_0\int_{E_a}^{\infty}N\,dE=kT_0f_0N(E_a)$. The initial shift is therefore

$$V_0=K\,kT_0\,f_0N(E_{d,1})\,e^{(E_{d,1}-E_a)/kT_0},$$

where $E_{d,1}$ is the depth reached at $t_1$ in the bake. This gives $V_0=$ 2.80 V. From Problem 3, the retained fraction is

$$\frac{V_r}{V_0}=\Gamma\!\left(1+\frac{T_r}{T_0}\right)e^{-(E_{d,r}-E_a)/kT_0}.$$

The fraction is 0.468, and the remaining shift is $V_r=$ 1.31 V. The model cell loses 1.49 V in ten years.

The bake reaches the same demarcation depth after

$$t_{eq}=\frac{1}{\nu}(\nu t_r)^{T_r/T_b},$$

where $T_b$ is the bake temperature. This time is 2.23 × 10⁵ s. At equal $E_d$, the stored cell keeps a shift larger than the baked cell by the factor $\Gamma(1+T_r/T_0)/\Gamma(1+T_b/T_0)=$ 1.004. The bake at $t_{eq}$, corrected by this factor, gives the ten-year shift of the model cell.